# Dissolved oxygen in a 5 nm silicon oxide: spacing and averages

## A film with no reaction

Take a silicon dioxide film of thickness \(x=5\) nm in contact with oxygen gas, and suppose first that the silicon beneath it does not react. The dissolved O\(_2\) then comes to equilibrium with the gas, and its mean concentration is the solubility \(C^*=5.2\times10^{16}\) cm\(^{-3}\) at every depth. The number of molecules per unit area of film is

\[
n_0=C^*x=(5.2\times10^{16}\ \text{cm}^{-3})(5\times10^{-7}\ \text{cm})=2.6\times10^{10}\ \text{cm}^{-2}.
\]

On average, one molecule has to itself a square of side

\[
s_0=\frac{1}{\sqrt{n_0}}=62\ \text{nm}.
\]

In a thick piece of oxide the corresponding length would be \(C^{*-1/3}=27\) nm. This exceeds the film thickness, so the molecules form a nearly two-dimensional set: a cube of side 27 nm does not fit into the film, and the volume per molecule must be found sideways.

The side \(s_0\) is not the distance to the nearest neighbour. Let \(N\) other molecules be placed independently and uniformly over a large area \(S\), with \(N/S=n\). The chance that none lies within lateral distance \(r\) of a given molecule is

\[
P(r)=\left(1-\frac{\pi r^2}{S}\right)^{N}\longrightarrow e^{-\pi n r^2}
\qquad (S\to\infty,\ n\ \text{fixed}).
\]

The mean of a positive distance is the integral of the probability that it exceeds \(r\), so

\[
\langle r\rangle=\int_0^\infty e^{-\pi n r^2}dr
=\frac12\sqrt{\frac{\pi}{\pi n}}=\frac{1}{2\sqrt n}.
\]

The mean nearest distance is half the side of the one-molecule square. "About 60 nm apart" is therefore right for the spacing defined by area, while the nearest neighbour is on average about 31 nm away.

## The first correction from growth

Now let the silicon react. I assume that the oxide surface stays at \(C^*\), that the molecules are dilute and independent, and that the reaction flux at the silicon interface is \(kC_i\), where \(C_i\) is the concentration there. Depth \(z\) runs from the gas side, \(z=0\), to the silicon, \(z=x\).

In a steady state the flux \(J=-D\,dC/dz\) is the same at every depth, because no molecules are lost inside the film. The profile is thus a straight line, and

\[
J=\frac{D(C^*-C_i)}{x}=kC_i .
\]

With \(\beta=kx/D\), the second equality gives \(C^*-C_i=\beta C_i\), hence

\[
C_i=\frac{C^*}{1+\beta},\qquad J=\frac{kC^*}{1+\beta}.
\]

The parameter \(\beta\) compares the resistance of the oxide to diffusion, \(x/D\), with that of the reaction, \(1/k\). The mean of a linear profile is the mean of its end values:

\[
n=\frac{x}{2}\left(C^*+\frac{C^*}{1+\beta}\right)
=n_0\,\alpha,\qquad \alpha=\frac{1+\beta/2}{1+\beta}.
\]

For small \(\beta\), using \(1/(1+\beta)=1-\beta+\beta^2-\dots\),

\[
\alpha=\left(1+\frac{\beta}{2}\right)(1-\beta+\beta^2-\dots)
=1-\frac{\beta}{2}+\frac{\beta^2}{2}+O(\beta^3).
\]

The spacing \(s=n^{-1/2}=s_0\alpha^{-1/2}\) follows from its logarithm:

\[
\ln\frac{s}{s_0}=\frac12\left[\ln(1+\beta)-\ln\left(1+\frac{\beta}{2}\right)\right]
=\frac{\beta}{4}-\frac{3\beta^2}{16}+O(\beta^3).
\]

Exponentiating adds half the square of the first term, \(\beta^2/32\), so that

\[
s=s_0\left[1+\frac{\beta}{4}-\frac{5\beta^2}{32}+O(\beta^3)\right].
\]

The sign is as expected: reaction drains the film, and fewer molecules lie farther apart. In the opposite limit, \(\beta\to\infty\), the interface concentration goes to zero, the profile becomes a triangle, \(\alpha\to1/2\), and \(s\to\sqrt2\,s_0\). At fixed thickness and solubility, depletion by a first-order reaction can thus raise the spacing by at most a factor \(\sqrt2\).

### The size of \(\beta\)

The constants \(D\) and \(k\) can be found from the growth law. Each O\(_2\) makes one SiO\(_2\) unit, and the oxide contains \(N_1\) units per volume. Hence

\[
N_1\frac{dx}{dt}=J=\frac{kC^*}{1+kx/D}.
\]

Multiplying by \((1+kx/D)/N_1\) and integrating from \(x=0\) at \(t=0\) gives

\[
x+\frac{k}{2D}x^2=\frac{kC^*}{N_1}t .
\]

Multiplication by \(2D/k\) brings this to the linear-parabolic form \(x^2+Ax=Bt\), with

\[
A=\frac{2D}{k},\qquad B=\frac{2DC^*}{N_1},\qquad \frac{B}{A}=\frac{kC^*}{N_1}.
\]

For dry oxygen at 1 atm and 1000 °C I take the rough typical values \(B=0.012\) µm\(^2\)/h and \(B/A=0.07\) µm/h. An oxide density of 2.2 g/cm\(^3\) and a molar mass of 60.08 g/mol give \(N_1=2.2\times10^{22}\) cm\(^{-3}\). Then

\[
D=\frac{BN_1}{2C^*}=7.1\times10^{-9}\ \text{cm}^2/\text{s},\qquad
k=\frac{B}{A}\frac{N_1}{C^*}=8.2\times10^{-4}\ \text{cm/s},
\]

and \(\beta=kx/D=0.058\). The first correction to the spacing is \(\beta/4=1.5\,\%\), which raises 62.0 nm to 62.9 nm. The film is close to uniform, with \(C_i/C^*=0.945\). The value of \(B/A\) used here belongs to (111) silicon. On (100) silicon, the usual device orientation, it is about 1.7 times smaller, which gives \(\beta\approx0.035\), a spacing of 62.5 nm and a correspondingly slower growth.

The steady profile was used although the interface moves. This is justified if diffusion across the film, which takes a time of order \(x^2/D\), is fast compared with growth by the film's own thickness, which takes \(x/v\) at growth rate \(v\). The ratio of these times is \(vx/D=1.3\times10^{-7}\).

## What the concentration means

A patch of film holds a whole number of molecules, and this number changes as they enter, hop and leave. Suppose that molecules enter the film independently at a constant mean rate \(\lambda\). Here hops have a small but finite length, so that \(\lambda\) is finite. Let \(q(a)\) be the chance that a molecule which entered a time \(a\) ago is now in the patch. An interval \(da\) of the past contributes one molecule with probability \(\lambda q\,da\) and otherwise none. The generating function of the present number \(M\) is the product over all such intervals:

\[
G(w)=\langle w^M\rangle=\prod\left[1+(w-1)\lambda q\,da\right]
=e^{(w-1)N},\qquad N=\lambda\int_0^\infty q(a)\,da .
\]

This is the Poisson distribution. Its derivatives at \(w=1\) are \(G'=\langle M\rangle=N\) and \(G''=\langle M(M-1)\rangle=N^2\), so the variance is

\[
\langle M^2\rangle-\langle M\rangle^2=N^2+N-N^2=N .
\]

The relative spread is \(1/\sqrt N\), and the patch is empty with probability \(G(0)=e^{-N}\).

The mean \(N\) is a sum of single-molecule probabilities. For independent molecules each of these obeys the diffusion equation on scales longer than a hop, and so does their sum. No step requires many molecules to be present at once. The continuum concentration is a statistical average, and in this model the average obeys the continuum equation however sparse the molecules are. If dissolved molecules reacted with one another, the equation for the mean would involve the density of pairs, and this argument would not suffice.

A square of side 100 nm holds on average \(N=2.5\) molecules. The relative spread is 63 %, and the square is empty 8 % of the time. A spread of 1 % requires \(N=10^4\), hence a square of side \(100\,s=6.3\) µm. At this tolerance a snapshot of the film resembles the continuum only over several micrometres; if a spread of 10 % is accepted, \(N=100\) and a square of side 0.63 µm is enough.

## Averaging over time

Growth does not sample a snapshot. To find how fast the count renews itself, consider a column of film running from gas to silicon, and neglect sideways exchange for the moment. Let \(F(t)\) be the chance that a molecule present now is still present after a time \(t\). Molecules that return to the gas are taken to be lost in it.

Sort the molecules into those present only now, those present at both times, and those present only later. The generating-function argument applied to the three classes gives a product of three exponentials, so their numbers are independent and Poisson distributed. The two counts share only the middle class, whose mean, and therefore variance, is \(NF(t)\). This is the covariance of the counts. The average of the count over a time \(T\) has variance

\[
\frac{1}{T^2}\int_0^T\!\!\int_0^T NF(|t-t'|)\,dt\,dt'
=\frac{2N}{T}\int_0^T\left(1-\frac{u}{T}\right)F(u)\,du
\simeq\frac{2N\tau}{T},\qquad \tau=\int_0^\infty F(u)\,du ,
\]

for \(T\gg\tau\). The factor \(T-u\) arises because that length of starting times fits a delay \(u\) into the window, and the 2 counts both orders of the times.

The integral of a survival probability is a mean lifetime, so \(\tau\) is the mean remaining time of the molecules now present. Let \(\theta(z)\) be the mean remaining time from depth \(z\). In a time \(\delta\) the molecule hops a distance \(\pm h\) with equal chance, so that

\[
\theta(z)=\delta+\tfrac12\left[\theta(z+h)+\theta(z-h)\right]
\simeq\delta+\theta(z)+\tfrac12h^2\theta''(z).
\]

With \(D=h^2/2\delta\) this becomes \(D\theta''=-1\). At the gas side \(\theta(0)=0\).

At the silicon a molecule reacts with a small probability \(p\) per step and otherwise hops back:

\[
\theta(x)=\delta+(1-p)\,\theta(x-h).
\]

To first order in the small quantities \(h\) and \(p\), with \(\delta\) of order \(h^2\), this gives \(h\theta'(x)=-p\,\theta(x)\). The last half cell holds \(hC_i/2\) molecules per area, so the reaction flux is \(phC_i/2\delta=(pD/h)C_i\). Comparison with \(kC_i\) gives \(p=kh/D\), and the boundary condition is \(D\theta'(x)=-k\theta(x)\).

Put \(u=z/x\) and try \(\theta=(x^2/D)(gu-u^2/2)\), which satisfies the equation and the condition at \(u=0\). The condition at \(u=1\) requires

\[
g-1=-\beta\left(g-\tfrac12\right)\quad\Rightarrow\quad
g=\frac{1+\beta/2}{1+\beta}=\alpha .
\]

The molecules now present are distributed as \(1-bu\), with \(b=\beta/(1+\beta)\), and \(\int_0^1(1-bu)\,du=1-b/2=\alpha\). Averaging \(\theta\) with this weight gives

\[
\tau=\frac{x^2}{D}\,\frac{1}{\alpha}\int_0^1(1-bu)\left(\alpha u-\frac{u^2}{2}\right)du
=\frac{x^2}{D}\,\frac{\dfrac{\alpha}{2}-\dfrac16-b\left(\dfrac{\alpha}{3}-\dfrac18\right)}{\alpha}.
\]

To first order, \(\alpha=1-\beta/2\) and \(b=\beta\). The numerator is \(\frac13-\frac{\beta}{4}-\frac{5\beta}{24}=\frac13-\frac{11\beta}{24}\). Dividing by \(\alpha\) adds \(\frac{\beta}{6}\), so

\[
\tau=\frac{x^2}{3D}\left[1-\frac{7\beta}{8}+O(\beta^2)\right].
\]

Reaction opens a second exit and shortens the stay. For the example \(x^2/D=35\) µs and \(\tau=11\) µs. During \(\tau\) a molecule spreads sideways by about \(\sqrt{4D\tau}=5.6\) nm, much less than 63 nm, so the isolated column is a fair picture of a one-molecule square. Sideways exchange can only lower the correlation time of a real patch: being still in the patch requires being still in the film.

## What growth sees

Take as the unit of growth one layer of thickness \(\ell=N_1^{-1/3}=0.36\) nm. The growth rate is \(v=J/N_1=0.018\) nm/s, so a layer takes \(T=\ell/v=19\) s. Over this time the averaged count in a one-molecule square, \(N=1\), has a relative spread of

\[
\sqrt{\frac{2\tau}{T}}=\sqrt{\frac{2(11.2\times10^{-6}\ \text{s})}{19.4\ \text{s}}}=0.11\,\%.
\]

The oxide grown depends on the number of reactions. This number is also Poisson distributed: in the generating function, replace \(q\) by the chance that a molecule reacts in the given square during the given time. A layer needs \(N_1\ell=N_1^{2/3}\) reactions per area, and the mean number in one square of area \(1/n\) is

\[
\frac{N_1^{2/3}}{n}=3.1\times10^4 ,
\]

with relative spread \(1/\sqrt{3.1\times10^4}=0.57\,\%\). This is the full spread of the reaction number in the model; the 0.11 % is not to be added to it. A square that holds one molecule on average thus grows at the continuum rate with a relative spread (standard deviation) below one per cent per layer.

The same formula shows where the average stops being useful. An area \(N_1^{-2/3}\), one unit of the layer, receives one molecule on average, with a spread of 100 %. At the atomic scale arrival noise remains. The model smooths it only weakly: a locally thicker spot receives a smaller flux, but a bump decays by a factor \(e\) only over a growth of about \(D/k\approx 86\) nm, some 0.4 % per layer, which is negligible for a 5 nm film.

## Numerical tests

For the neighbour law, 100,000 random points in a 5 nm slab at the example's density gave a mean lateral nearest distance of 31.4 nm, equal to the formula's value. Including the depth difference raised it to 31.5 nm.

The statistics were tested at \(\beta=1\), where depletion is strong. Molecules hopped in 8000 separate columns of 8 nodes, with probability 0.25 per step in each direction and a gas-side concentration of 0.5 per node. The last node, at the silicon, is a half cell, from which the probability of hopping back is 0.5. Each column began with exactly three molecules, a distribution without spread. After 800 steps, a window of 3000 steps was recorded.

- The mean concentration was \(0.750\,C^*\), as \(\alpha\) predicts.
- The variance of the count divided by its mean was 1.01, against 1 for a Poisson distribution.
- The fraction of empty columns was 0.0636, against 0.0639 from \(e^{-N}\). Here \(N=2.75\): the full column would hold 3 molecules on average, but the lattice count leaves out the half cell next to the gas, which holds 0.25.
- The mean number of reactions per column was 23.5, against 23.4, with variance over mean 0.99.
- The variance of the time-averaged count was 0.0951, against 0.0996 from \(2N\tau/T\) with \(N=3\) for the full column.

The last value is about 5 % below the formula. The factor \(1-u/T\), dropped for long windows, acts in this direction; its share of the difference was not separated from sampling error and the finite steps in time and depth. The full values are in the numerical output.

## The real film

The temperature, pressure and rate constants belong to the regime of dry furnace oxidation, but the constants are rough and the spacing deserves no more than "about 60 nm". Real dry oxides in this thickness range grow faster than the linear-parabolic law. If the growth is three times faster and the whole excess is ascribed to a larger \(k\), at fixed \(D\) and \(C^*\), the spacing becomes 65 nm. If the last 1 nm next to the silicon dissolved no oxygen, with the mean concentration elsewhere unchanged, it would be 70 nm.

The solubility matters more. With \(x\) and \(\beta\) fixed, \(s\propto C^{*-1/2}\), so a solubility twice as large gives 44 nm and one half as large gives 89 nm. Pressure acts in the same way if the solubility is proportional to it (Henry's law) and \(k\) and \(D\) stay fixed: at 0.1 atm the spacing is about 200 nm. At another temperature \(C^*\), \(D\) and \(k\) all change, and the numbers must be computed anew.

Independence is well satisfied as far as encounters go. The expected number of other molecules within 1 nm of a given one is at most about \(2\times10^{-4}\), the value for a full sphere at concentration \(C^*\). This is a snapshot number. Over a molecule's remaining stay \(\tau\), the expected number of others that come within \(R=1\) nm is of order \(4\pi(2D)RC^*\tau\approx10^{-2}\), so about one molecule in a hundred meets another before it leaves. A network whose dissolving sites were themselves clustered would still break the uniform placement behind the neighbour law. In a film thicker than about 27 nm the lateral spacing loses its meaning as a distance, since molecules close together in projection may lie at quite different depths; the bulk length \(C^{*-1/3}\) then takes its place.

## Table of computed values

```
Solubility C*: 5.20e+16 cm^-3
Oxide thickness x: 5.0 nm
Rough B: 0.012 um^2/h
Rough B/A: 0.070 um/h
SiO2 mass density: 2.20 g/cm^3
SiO2 molar mass: 60.08 g/mol
SiO2 units N1: 2.205e+22 cm^-3
Diffusivity D: 7.07e-09 cm^2/s
Interface rate constant k: 8.25e-04 cm/s
beta = kx/D: 0.0583 (no unit)
Bulk spacing C*^(-1/3): 26.8 nm
Uniform areal density: 2.60e+10 cm^-2
Uniform one-molecule square side: 62.0 nm
C_i/C*: 0.945 (no unit)
Mean C/C*: 0.972 (no unit)
Areal density with reaction: 2.53e+10 cm^-2
Square side with reaction: 62.9 nm
Mean nearest lateral distance, formula: 31.4 nm
Same, random points: 31.4 nm
Nearest distance including depth: 31.5 nm
Mean number in 100 nm square: 2.53
Relative spread there: 63 %
Chance that square is empty: 8.0 %
Square side for 1 % spread: 6.29 um
Diffusion time x^2/D: 35.4 us
Correlation time tau: 11.2 us
Lateral spread sqrt(4 D tau): 5.6 nm
Growth flux: 4.05e+13 cm^-2 s^-1
Growth rate: 0.0184 nm/s
One oxide layer: 0.357 nm
Time per layer: 19.4 s
Arrivals per one-molecule square: 3.11e+04
Arrival noise there: 0.57 %
Time-averaged count noise there: 0.11 %
N1/C*: 4.24e+05 (no unit)
Side, 1 nm layer without O2: 70.3 nm
Side, growth 3 times faster: 64.8 nm
Side, solubility doubled: 44.5 nm (beta fixed)
Side, solubility halved: 88.9 nm (beta fixed)
Side at 0.1 atm: 199 nm
Expected others within 1 nm: 2.2e-04
Interface motion v x/D: 1.3e-07 (no unit)
Test beta: 1.0 (no unit)
Test mean C/C*, simulation: 0.750
Test mean C/C*, formula: 0.750
Test count variance/mean: 1.011
Test empty chance, simulation: 0.0636
Test empty chance, formula: 0.0639
Test arrivals, simulation: 23.53
Test arrivals, formula: 23.44
Test arrival variance/mean: 0.989
Test time-average variance, simulation: 0.0951
Test time-average variance, formula: 0.0996
```
